# Young modulus and the stiffness of a bonded film under pressure: test program

```python
# Result under test: a wide film bonded to a laterally rigid substrate has
#   (normal stress)/(thickness strain) = M = E(1-nu)/((1+nu)(1-2nu)),
# which is 1.2 E at nu = 0.25 and is not the Young modulus E.
# E: Young modulus, nu: Poisson ratio, M: constrained modulus,
# h: film thickness, R: disk radius, p: pressure on the top face.
# Axes x, y lie in the film, z is normal to it; tension is positive.
# The finite-element disks use E = h = p = 1. Their meshes are coarse, so the
# last digits printed for bonded disks and the edge coefficient can be off.
import numpy as np
from scipy import constants
from scipy.optimize import minimize_scalar
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve


def compliance(E, nu):
    """Normal strains from normal stresses, isotropic Hooke law."""
    return ((1 + nu) * np.eye(3) - nu * np.ones((3, 3))) / E


def constrained_modulus(E, nu):
    return E * (1 - nu) / ((1 + nu) * (1 - 2 * nu))


# --- Hooke law solved numerically with zero lateral strain ---
for nu_test in (-0.3, 0.0, 0.1, 0.25, 0.4, 0.49):
    stress = np.linalg.solve(compliance(1.0, nu_test), [0.0, 0.0, 1.0])
    assert np.isclose(stress[2], constrained_modulus(1.0, nu_test), rtol=1e-10)
    assert np.isclose(stress[0] / stress[2], nu_test / (1 - nu_test), atol=1e-10)
    excess = 2 * nu_test**2 / ((1 + nu_test) * (1 - 2 * nu_test))
    assert np.isclose(stress[2] - 1, excess, atol=1e-10)

# --- Isotropic central-force bonds: energy averaged over directions ---
cosines, weights = np.polynomial.legendre.leggauss(12)


def bond_stiffness(lateral_strain):
    """Twice the energy at unit thickness strain and equal lateral strains."""
    stretch = lateral_strain * (1 - cosines**2) + cosines**2
    return 0.5 * np.sum(weights * stretch**2)


relaxed = minimize_scalar(bond_stiffness, bracket=(-1.0, 0.0))
bond_nu = -relaxed.x
bond_fixed, bond_free = bond_stiffness(0.0), relaxed.fun
assert abs(bond_nu - 0.25) < 1e-6
assert abs(bond_fixed / bond_free - 1.2) < 1e-10


# --- Axisymmetric finite elements for a disk of finite radius ---
def disk_quotients(R, n_r, n_z, nu, bonded, load_radius=None):
    """Pressure/(shortening/h): at the centre, and with mean shortening."""
    dr, dz = R / n_r, 1.0 / n_z
    if load_radius is None:
        load_radius = R
    D = np.zeros((4, 4))                      # strains: rr, tt, zz, rz
    D[:3, :3] = np.linalg.inv(compliance(1.0, nu))
    D[3, 3] = 1 / (2 * (1 + nu))
    s_node = np.array([-1, 1, 1, -1])
    t_node = np.array([-1, -1, 1, 1])
    gauss = (-1 / np.sqrt(3), 1 / np.sqrt(3))
    n_dof = 2 * (n_r + 1) * (n_z + 1)
    rows, cols, vals = [], [], []
    area_weight = np.zeros(n_dof)
    force = np.zeros(n_dof)

    def node(i, j):
        return i * (n_z + 1) + j

    for i in range(n_r):
        r_in, r_out = i * dr, (i + 1) * dr
        K = np.zeros((8, 8))
        for s in gauss:
            for t in gauss:
                r = r_in + 0.5 * (1 + s) * dr
                N = 0.25 * (1 + s * s_node) * (1 + t * t_node)
                N_r = 0.25 * s_node * (1 + t * t_node) * 2 / dr
                N_z = 0.25 * t_node * (1 + s * s_node) * 2 / dz
                B = np.zeros((4, 8))
                B[0, 0::2] = N_r
                B[1, 0::2] = N / r
                B[2, 1::2] = N_z
                B[3, 0::2] = N_z
                B[3, 1::2] = N_r
                K += B.T @ D @ B * r * dr * dz / 4
        for j in range(n_z):
            nodes = np.array([node(i, j), node(i + 1, j),
                              node(i + 1, j + 1), node(i, j + 1)])
            dofs = np.column_stack((2 * nodes, 2 * nodes + 1)).ravel()
            rows.append(np.repeat(dofs, 8))
            cols.append(np.tile(dofs, 8))
            vals.append(K.ravel())
        top = [2 * node(i, n_z) + 1, 2 * node(i + 1, n_z) + 1]
        share = dr * np.array([2 * r_in + r_out, r_in + 2 * r_out]) / 6
        area_weight[top] += share
        if 0.5 * (r_in + r_out) < load_radius:
            force[top] -= share
    K_all = coo_matrix((np.concatenate(vals),
                        (np.concatenate(rows), np.concatenate(cols))),
                       shape=(n_dof, n_dof)).tocsr()
    fixed = {2 * node(0, j) for j in range(n_z + 1)}
    fixed |= {2 * node(i, 0) + 1 for i in range(n_r + 1)}
    if bonded:
        fixed |= {2 * node(i, 0) for i in range(n_r + 1)}
    free = np.setdiff1d(np.arange(n_dof), sorted(fixed))
    u = np.zeros(n_dof)
    u[free] = spsolve(K_all[free][:, free].tocsc(), force[free])
    centre = -u[2 * node(0, n_z) + 1]
    mean = -(area_weight @ u) / area_weight.sum()
    return 1 / centre, 1 / mean


nu = 0.25
ratio = constrained_modulus(1.0, nu)
pillar = disk_quotients(0.05, 8, 100, nu, True)[1]
disk_1 = disk_quotients(1.0, 12, 12, nu, True)[1]
centre_10, disk_10 = disk_quotients(10.0, 120, 12, nu, True)
centre_20, disk_20 = disk_quotients(20.0, 240, 12, nu, True)
sliding = disk_quotients(10.0, 120, 12, nu, False)[0]
narrow_load = disk_quotients(10.0, 120, 12, nu, True, 0.5)[0]
wide_load = disk_quotients(10.0, 120, 12, nu, True, 5.0)[0]
assert abs(centre_10 / ratio - 1) < 1e-4      # edge effect has died out
assert abs(centre_20 / ratio - 1) < 1e-6
assert abs(sliding - 1) < 1e-8                # no bond: Young modulus
assert 0 < pillar - 1 < 0.01                  # small end effect remains
assert pillar < disk_1 < disk_10 < disk_20 < ratio
assert narrow_load > 1.1 * ratio              # narrow load: neither E nor M
assert abs(wide_load / ratio - 1) < 0.01      # tail of load-edge effect
edge_10 = (ratio / disk_10 - 1) * 10
edge_20 = (ratio / disk_20 - 1) * 20
assert abs(edge_10 / edge_20 - 1) < 0.1       # next order in h/R remains

# --- Worked example, rough typical values; stresses in GPa, lengths in nm ---
E, h, p = 5.0, 500.0, 0.020
chip_radius, chip_thickness = 2.0e6, 7.75e5
E_si, nu_si = 130.0, 0.28                     # silicon loaded along [001]
alpha_film, alpha_si = 12e-6, 2.6e-6          # per kelvin
hardness, pore_diameter = 0.5, 2.0
M = constrained_modulus(E, nu)
lateral_stress = p * nu / (1 - nu)
strain = p / M
true_change, naive_change = h * strain, h * p / E
to_eV_per_A3 = 1e9 * constants.angstrom**3 / constants.e


def film_strain(pressure, lateral_strain, heating):
    """Thickness strain from the full stiffness matrix, with heating in K."""
    C = np.linalg.inv(compliance(E, nu))
    lateral_elastic = lateral_strain - alpha_film * heating
    elastic = (-pressure - 2 * C[2, 0] * lateral_elastic) / C[2, 2]
    return elastic + alpha_film * heating


assert np.isclose(film_strain(p, 0, 0), -strain, rtol=1e-10)
si_lateral = nu_si * p / E_si
si_effect = -2 * nu / (1 - nu) * si_lateral
assert np.isclose(film_strain(p, si_lateral, 0), -strain + si_effect, rtol=1e-10)
thermal = alpha_film + 2 * nu / (1 - nu) * (alpha_film - alpha_si)
assert np.isclose(film_strain(0, alpha_si, 1.0), thermal, rtol=1e-10)
si_change = chip_thickness * p / E_si

# In-plane modulus 20 percent above the normal one, both Poisson ratios nu
E_plane = 1.2 * E
S = np.array([[1 / E_plane, -nu / E_plane, -nu / E],
              [-nu / E_plane, 1 / E_plane, -nu / E],
              [-nu / E, -nu / E, 1 / E]])
aniso_ratio = np.linalg.inv(S)[2, 2] / E
aniso_formula = 1 / (1 - 2 * nu**2 * (E_plane / E) / (1 - nu))
assert np.isclose(aniso_ratio, aniso_formula, rtol=1e-10)

edge_effect = edge_20 * h / chip_radius
log_strain = -np.log(1 - strain)
stress_difference = p - lateral_stress

print("CONSTRAINED AND FREE STIFFNESS")
for value in (0.0, 0.20, 0.25, 0.30, 0.40):
    print(f"M/E at nu = {value:.2f}: {constrained_modulus(1.0, value):.4f}")
print(f"Bond model, Poisson ratio: {bond_nu:.4f}")
print(f"Bond model, constrained stiffness: {bond_fixed:.4f} (relative units)")
print(f"Bond model, free stiffness: {bond_free:.4f} (relative units)")
print(f"Bond model, stiffness ratio: {bond_fixed / bond_free:.4f}")
print("FINITE DISKS, nu = 0.25: pressure/(shortening/h), in units of E")
print(f"Bonded pillar, R/h = 0.05, mean: {pillar:.4f}")
print(f"Bonded disk, R/h = 1, mean: {disk_1:.4f}")
print(f"Bonded disk, R/h = 10, mean: {disk_10:.4f}")
print(f"Bonded disk, R/h = 20, mean: {disk_20:.4f}")
print(f"Bonded disk, R/h = 10, centre: {centre_10:.4f}")
print(f"Frictionless disk, R/h = 10, centre: {sliding:.4f}")
print(f"Bonded, R/h = 10, load radius 0.5 h, centre: {narrow_load:.3f}")
print(f"Bonded, R/h = 10, load radius 5 h, centre: {wide_load:.3f}")
print(f"Edge coefficient on this mesh (excess mean shortening times R/h): {edge_20:.3f}")
print("WORKED EXAMPLE, rough typical inputs")
print(f"Film thickness: {h:.0f} nm")
print(f"Film Young modulus E: {E:.2f} GPa = {E * to_eV_per_A3:.4f} eV/angstrom^3")
print(f"Film Poisson ratio: {nu:.2f}")
print(f"Pressure: {p * 1e3:.1f} MPa")
print(f"Constrained modulus M: {M:.2f} GPa = {M * to_eV_per_A3:.4f} eV/angstrom^3")
print(f"Lateral compressive stress: {lateral_stress * 1e3:.2f} MPa")
print(f"Thickness strain, magnitude: {strain * 100:.4f} percent")
print(f"Thickness decrease, correct (M): {true_change:.3f} nm")
print(f"Thickness decrease, wrong (E): {naive_change:.3f} nm")
print("NEGLECTED EFFECTS")
print(f"In-plane modulus {E_plane:.1f} GPa: quotient/E = {aniso_ratio:.4f}")
print(f"Silicon modulus: {E_si:.0f} GPa, Poisson ratio: {nu_si:.2f}")
print(f"Silicon lateral strain: {si_lateral * 1e6:.1f} ppm")
print(f"Its share of film strain: {-si_effect / strain * 100:.2f} percent")
print(f"Chip thickness: {chip_thickness * 1e-3:.0f} um")
print(f"Chip thickness decrease: {si_change:.0f} nm")
print(f"Expansion, film: {alpha_film * 1e6:.1f}, Si: {alpha_si * 1e6:.1f} ppm/K")
print(f"Film thickness strain on heating: {thermal * 1e6:.1f} ppm/K")
print(f"Its share of film strain: {thermal / strain * 100:.2f} percent per K")
print(f"Chip radius: {chip_radius * 1e-6:.1f} mm")
print(f"Edge effect on mean shortening: {edge_effect * 1e6:.0f} ppm")
print(f"Logarithmic over plain strain, excess: {(log_strain / strain - 1) * 100:.2f} percent")
print(f"Normal minus lateral stress, far from the rim: {stress_difference * 1e3:.1f} MPa")
print(f"Rough yield stress (hardness/3, a rule for metals): {hardness / 3 * 1e3:.0f} MPa")
print(f"Pore diameter: {pore_diameter:.0f} nm, over thickness: {pore_diameter / h:.4f}")
print("all assertions hold")
```

Printed output:

```
CONSTRAINED AND FREE STIFFNESS
M/E at nu = 0.00: 1.0000
M/E at nu = 0.20: 1.1111
M/E at nu = 0.25: 1.2000
M/E at nu = 0.30: 1.3462
M/E at nu = 0.40: 2.1429
Bond model, Poisson ratio: 0.2500
Bond model, constrained stiffness: 0.2000 (relative units)
Bond model, free stiffness: 0.1667 (relative units)
Bond model, stiffness ratio: 1.2000
FINITE DISKS, nu = 0.25: pressure/(shortening/h), in units of E
Bonded pillar, R/h = 0.05, mean: 1.0019
Bonded disk, R/h = 1, mean: 1.0365
Bonded disk, R/h = 10, mean: 1.1688
Bonded disk, R/h = 20, mean: 1.1844
Bonded disk, R/h = 10, centre: 1.2000
Frictionless disk, R/h = 10, centre: 1.0000
Bonded, R/h = 10, load radius 0.5 h, centre: 1.552
Bonded, R/h = 10, load radius 5 h, centre: 1.199
Edge coefficient on this mesh (excess mean shortening times R/h): 0.264
WORKED EXAMPLE, rough typical inputs
Film thickness: 500 nm
Film Young modulus E: 5.00 GPa = 0.0312 eV/angstrom^3
Film Poisson ratio: 0.25
Pressure: 20.0 MPa
Constrained modulus M: 6.00 GPa = 0.0374 eV/angstrom^3
Lateral compressive stress: 6.67 MPa
Thickness strain, magnitude: 0.3333 percent
Thickness decrease, correct (M): 1.667 nm
Thickness decrease, wrong (E): 2.000 nm
NEGLECTED EFFECTS
In-plane modulus 6.0 GPa: quotient/E = 1.2500
Silicon modulus: 130 GPa, Poisson ratio: 0.28
Silicon lateral strain: 43.1 ppm
Its share of film strain: 0.86 percent
Chip thickness: 775 um
Chip thickness decrease: 119 nm
Expansion, film: 12.0, Si: 2.6 ppm/K
Film thickness strain on heating: 18.3 ppm/K
Its share of film strain: 0.55 percent per K
Chip radius: 2.0 mm
Edge effect on mean shortening: 66 ppm
Logarithmic over plain strain, excess: 0.17 percent
Normal minus lateral stress, far from the rim: 13.3 MPa
Rough yield stress (hardness/3, a rule for metals): 167 MPa
Pore diameter: 2 nm, over thickness: 0.0040
all assertions hold
```
